# Half-Occupied Orbital Eigenvalues and the Third-Derivative Error in Ionization Energies: a program that tests the result

```python
"""
Result under test (half-occupied orbital, or Slater transition state):
    -eps(1/2) - I = E'''(1/2)/24 + E^(5)(1/2)/1920 + ...
f      : number of electrons in the ionized shell, from 0 to 1
E(f)   : self-consistent Kohn-Sham total energy at fixed occupations
eps(f) : eigenvalue of the ionized shell
I      : E(0) - E(1), the total-energy ionization energy
Exact form: -eps(1/2) - I = integral of K(f) E'''(f) over 0..1,
            K(f) = min(f, 1-f)^2 / 2.
Example: free Al atom, spin-up 3p shell with f/3 electrons per orbital,
local spin-density approximation, Hartree atomic units.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import quad
from scipy.constants import physical_constants
from pyscf import gto, dft, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def kernel(f):
    return min(f, 1 - f) ** 2 / 2


# --- Coefficients of the midpoint expansion, for a general polynomial ---
x = sp.symbols("x")
coeffs = sp.symbols("a0:7")
poly = sum(a * x**k for k, a in enumerate(coeffs))
half = sp.Rational(1, 2)
actual = poly.subs(x, half) - poly.subs(x, -half) - sp.diff(poly, x).subs(x, 0)
series = (sp.diff(poly, x, 3).subs(x, 0) / 24
          + sp.diff(poly, x, 5).subs(x, 0) / 1920)
assert sp.expand(actual - series) == 0

# --- Exact remainder on a non-polynomial model energy ---


def model_energy(f):
    return -(mp.mpf("0.3") + f) ** (mp.mpf(4) / 3)


model_miss = (-mp.diff(model_energy, 0.5)
              - (model_energy(mp.mpf(0)) - model_energy(mp.mpf(1))))
model_integral = mp.quad(
    lambda f: kernel(f) * mp.diff(model_energy, f, 3), [0, 0.5, 1])
assert abs(model_miss - model_integral) < 1e-8
kernel_area = quad(kernel, 0, 1, points=[0.5])[0]
assert abs(kernel_area - 1 / 24) < 1e-12

# --- Al atom with fractional 3p occupation ---
mol = gto.M(atom="Al 0 0 0", basis="def2-tzvp", spin=1, verbose=0)
mf = dft.UKS(mol)
mf.xc = "lda,vwn"
mf.verbose = 0
mf.chkfile = None
mf.conv_tol = 1e-10
mf.conv_tol_grad = 1e-7
mf.max_cycle = 100
mf.grids.level = 3
mf.grids.build()
n_orb = mol.nao_nr()
shell = slice(6, 9)          # 3p lies above 1s, 2s, 2p (three) and 3s
current = {"f": 1.0}


def occupations(f):
    occ = np.zeros((2, n_orb))
    occ[:, :6] = 1.0
    occ[0, shell] = f / 3
    return occ


def get_occ(mo_energy=None, mo_coeff=None):
    return occupations(current["f"])


def full_gradient(mo_coeff, mo_occ, fock=None):
    # includes rotations between orbitals of different nonzero occupation
    if fock is None:
        fock = mf.get_fock(dm=mf.make_rdm1(mo_coeff, mo_occ))
    parts = []
    for s in (0, 1):
        f_mo = mo_coeff[s].T @ np.asarray(fock[s]) @ mo_coeff[s]
        parts.append((f_mo * (mo_occ[s][:, None] - mo_occ[s])).ravel())
    return np.concatenate(parts)


mf.get_occ = get_occ
mf.get_grad = full_gradient

guess = np.array(scf.hf.init_guess_by_minao(mol))
density = np.array([guess / 2, guess / 2])
energy, eps = {}, {}
mid_orbitals = None
grid_f = [k / 8 for k in range(8, -1, -1)]
for f in grid_f + [0.51, 0.49]:
    current["f"] = f
    mf.kernel(dm0=density)
    assert mf.converged
    levels = np.array(mf.mo_energy[0][shell])
    assert np.ptp(levels) < 1e-5          # the 3p shell stays degenerate
    energy[f], eps[f] = float(mf.e_tot), float(levels.mean())
    density = np.array(mf.make_rdm1())
    if f == 0.5:
        mid_orbitals = np.array(mf.mo_coeff)

# Eigenvalue against the numerical derivative of the total energy;
# the tolerance covers the h^2 error of the difference with h = 0.01.
slope = (energy[0.51] - energy[0.49]) / 0.02
assert abs(slope - eps[0.5]) < 5e-6

ionization = energy[0.0] - energy[1.0]
miss_half = -eps[0.5] - ionization
miss_full = -eps[1.0] - ionization

# Derivatives of E at f = 1/2 from eigenvalues between 1/4 and 3/4 only
h = 1 / 8
em2, em1, e0, ep1, ep2 = [eps[0.5 + k * h] for k in (-2, -1, 0, 1, 2)]
E2 = (8 * (ep1 - em1) - (ep2 - em2)) / (12 * h)
E3 = (-ep2 + 16 * ep1 - 30 * e0 + 16 * em1 - em2) / (12 * h**2)
E5 = (ep2 - 4 * ep1 + 6 * e0 - 4 * em1 + em2) / h**4


def third_derivative(func, step):
    def plain(s):
        return (func(0.5 + 2 * s) - 2 * func(0.5 + s)
                + 2 * func(0.5 - s) - func(0.5 - 2 * s)) / (2 * s**3)
    return (4 * plain(step) - plain(2 * step)) / 3


E3_energy = third_derivative(lambda f: energy[f], h)
assert abs(E3_energy - E3) < 2e-3         # finite-difference truncation

# Main result: end-point energies against derivatives at the midpoint.
# Tolerance: seventh and higher derivatives, and stencil errors.
assert abs(miss_half - E3 / 24 - E5 / 1920) < 5e-5
# Fully occupied eigenvalue: fourth and higher derivatives are left out.
assert abs(miss_full + E2 / 2 + E3 / 12) < 5e-3
assert abs(miss_half) < abs(miss_full)


def miss_step(d):
    return -d * eps[0.5] - (energy[0.5 - d / 2] - energy[0.5 + d / 2])


assert abs(miss_step(0.5) - 0.5**3 * E3 / 24) < 1e-5

# Integral of the eigenvalue and weighted mean of E''' over 0..1
fs = np.array(sorted(grid_f))
eps_fit = np.polynomial.Polynomial.fit(fs, [eps[f] for f in fs], 8)
antiderivative = eps_fit.integ()
integral_I = -(antiderivative(1.0) - antiderivative(0.0))
assert abs(integral_I - ionization) < 1e-5
third_fit = eps_fit.deriv(2)
weighted = quad(lambda f: kernel(f) * third_fit(f), 0, 1, points=[0.5])[0]
assert abs(weighted - miss_half) < 1e-5

# --- Frozen orbitals of f = 1/2: what is left without relaxation ---
hcore = mf.get_hcore()
frozen_cache = {}


def frozen(f):
    if f not in frozen_cache:
        dm = mf.make_rdm1(mid_orbitals, occupations(f))
        veff = mf.get_veff(mol, dm)
        total = mf.energy_tot(dm, hcore, veff)
        frozen_cache[f] = (float(total), float(np.real(veff.exc)))
    return frozen_cache[f]


s = 1 / 16
E3_frozen = third_derivative(lambda f: frozen(f)[0], s)
E3_frozen_xc = third_derivative(lambda f: frozen(f)[1], s)
assert abs(E3_frozen - E3_frozen_xc) < 1e-6
E2_frozen = (frozen(0.5 + s)[0] - 2 * frozen(0.5)[0]
             + frozen(0.5 - s)[0]) / s**2
assert E2 < E2_frozen
for f in (0.25, 0.375, 0.625, 0.75):
    assert energy[f] < frozen(f)[0]

print("Al atom, LDA (VWN), def2-TZVP, spherical 3p shell")
print("basis functions:", n_orb)
print("f (electrons), E (hartree), eps_3p (hartree):")
for f in fs:
    print(f"  {f:5.3f}  {energy[f]:.7f}  {eps[f]:.6f}")
print(f"dE/df at 1/2, from energies: {slope:.6f} hartree")
print(f"I = E(0)-E(1): {ionization:.6f} hartree")
print(f"I = E(0)-E(1): {ionization * HARTREE_EV:.4f} eV")
print(f"I from integral of eps: {integral_I:.6f} hartree")
print(f"-eps(1/2): {-eps[0.5]:.6f} hartree")
print(f"-eps(1/2): {-eps[0.5] * HARTREE_EV:.4f} eV")
print(f"-eps(1): {-eps[1.0]:.6f} hartree")
print(f"-eps(1): {-eps[1.0] * HARTREE_EV:.4f} eV")
print(f"error of -eps(1/2): {miss_half:.6f} hartree")
print(f"error of -eps(1/2): {miss_half * HARTREE_EV:.4f} eV")
print(f"error of -eps(1): {miss_full:.6f} hartree")
print(f"error of -eps(1): {miss_full * HARTREE_EV:.4f} eV")
print(f"E'' at 1/2: {E2:.5f} hartree")
print(f"E''' at 1/2, from eigenvalues: {E3:.5f} hartree")
print(f"E''' at 1/2, from energies: {E3_energy:.5f} hartree")
print(f"fifth derivative at 1/2: {E5:.3f} hartree")
print(f"E'''/24: {E3 / 24:.6f} hartree")
print(f"fifth derivative/1920: {E5 / 1920:.6f} hartree")
print(f"(E'''/24)/(error of -eps(1/2)): {E3 / 24 / miss_half:.3f}")
print(f"-E''/2 - E'''/12: {-E2 / 2 - E3 / 12:.6f} hartree")
print(f"integral of K E''': {weighted:.6f} hartree")
print(f"weighted mean of E''': {24 * weighted:.5f} hartree")
for d in (0.5, 0.75, 1.0):
    print(f"step {d:4.2f}: error {miss_step(d):.7f} hartree,"
          f" error/step^3 {miss_step(d) / d**3:.6f} hartree")
print(f"frozen-orbital E'': {E2_frozen:.5f} hartree")
print(f"relaxation part of E'': {E2 - E2_frozen:.5f} hartree")
print(f"frozen-orbital E''': {E3_frozen:.5f} hartree")
print(f"xc part of frozen E''': {E3_frozen_xc:.5f} hartree")
print(f"relaxation part of E''': {E3 - E3_frozen:.5f} hartree")
print(f"model energy: error {float(model_miss):.8f},"
      f" kernel integral {float(model_integral):.8f} hartree")
print("ALL CHECKS PASSED")
```

It prints:

```
Al atom, LDA (VWN), def2-TZVP, spherical 3p shell
basis functions: 37
f (electrons), E (hartree), eps_3p (hartree):
  0.000  -241.0900021  -0.335848
  0.125  -241.1301043  -0.305854
  0.250  -241.1664844  -0.276309
  0.375  -241.1992023  -0.247263
  0.500  -241.2283219  -0.218736
  0.625  -241.2539081  -0.190729
  0.750  -241.2760253  -0.163229
  0.875  -241.2947355  -0.136214
  1.000  -241.3100978  -0.109657
dE/df at 1/2, from energies: -0.218737 hartree
I = E(0)-E(1): 0.220096 hartree
I = E(0)-E(1): 5.9891 eV
I from integral of eps: 0.220096 hartree
-eps(1/2): 0.218736 hartree
-eps(1/2): 5.9521 eV
-eps(1): 0.109657 hartree
-eps(1): 2.9839 eV
error of -eps(1/2): -0.001359 hartree
error of -eps(1/2): -0.0370 eV
error of -eps(1): -0.110439 hartree
error of -eps(1): -3.0052 eV
E'' at 1/2: 0.22613 hartree
E''' at 1/2, from eigenvalues: -0.03331 hartree
E''' at 1/2, from energies: -0.03332 hartree
fifth derivative at 1/2: 0.053 hartree
E'''/24: -0.001388 hartree
fifth derivative/1920: 0.000028 hartree
(E'''/24)/(error of -eps(1/2)): 1.021
-E''/2 - E'''/12: -0.110288 hartree
integral of K E''': -0.001359 hartree
weighted mean of E''': -0.03262 hartree
step 0.50: error -0.0001726 hartree, error/step^3 -0.001381 hartree
step 0.75: error -0.0005789 hartree, error/step^3 -0.001372 hartree
step 1.00: error -0.0013592 hartree, error/step^3 -0.001359 hartree
frozen-orbital E'': 0.25352 hartree
relaxation part of E'': -0.02739 hartree
frozen-orbital E''': 0.01484 hartree
xc part of frozen E''': 0.01484 hartree
relaxation part of E''': -0.04815 hartree
model energy: error 0.01977616, kernel integral 0.01977616 hartree
ALL CHECKS PASSED
```
